# Free-Slab Boundaries for an Edge Dislocation: Stress, Convergence and Cell Length: a program that tests the result

```python
# Edge dislocation in a free isotropic plate |y| < a (plane strain).
# Result under test: bulk stress + Fourier integral of biharmonic Airy modes
# leaves both faces traction-free; cutting the integral at wavenumber K leaves
# a largest traction D (K + 1/delta) exp(-K delta).
# Symbols: b Burgers vector along x, d height of the dislocation above the
# mid-plane, delta distance to the nearest face, t = 2a thickness,
# mu shear modulus, nu Poisson ratio, D = mu b / (2 pi (1 - nu)).
# Units: nm and MPa, so stress*length is in mN/m.
from functools import lru_cache
import numpy as np
import mpmath
from scipy.constants import e as e_charge
from scipy.optimize import brentq

a, d0, b = 25.0, 10.0, 0.384          # nm
mu, nu = 68000.0, 0.22                # MPa, rough isotropic silicon
t = 2 * a
delta0 = a - abs(d0)
D = mu * b / (2 * np.pi * (1 - nu))   # MPa nm


@lru_cache(maxsize=None)
def unit_rule(n):
    return np.polynomial.legendre.leggauss(n)


def gauss(lo, hi, n):
    z, w = unit_rule(n)
    return lo + (hi - lo) * (z + 1) / 2, w * (hi - lo) / 2


def bulk(x, y, d):
    h = y - d
    r4 = (x * x + h * h) ** 2
    return np.array([-D * h * (3 * x * x + h * h) / r4,
                     D * h * (x * x - h * h) / r4,
                     D * x * (x * x - h * h) / r4])


def correction(x, y, d, K=None, n=400):
    """Stresses (xx, yy, xy) of the Airy modes that cancel the face tractions."""
    x, y = np.broadcast_arrays(np.atleast_1d(x).astype(float),
                               np.atleast_1d(y).astype(float))
    if K is None:
        K = 40 / (a - abs(d))
    k, w = gauss(0, K, n)

    def face_data(h):
        ex = np.exp(-k * abs(h)) / k
        return -h * ex, -(1 - k * abs(h)) * ex
    v_top, s_top = face_data(a - d)
    v_bot, s_bot = face_data(-a - d)
    v_even, v_odd = (v_top + v_bot) / 2, (v_top - v_bot) / 2
    s_even, s_odd = (s_top - s_bot) / 2, (s_top + s_bot) / 2
    q = k * a
    c, s = np.cosh(q), np.sinh(q)
    det_even, det_odd = s * c + q, s * c - q
    A = (v_even * (s + q * c) - s_even * a * s) / det_even
    B = (s_even * c - v_even * k * s) / det_even
    E = (v_odd * (c + q * s) - s_odd * a * c) / det_odd
    F = (s_odd * s - v_odd * k * c) / det_odd
    Y = y[:, None]
    ch, sh = np.cosh(k * Y), np.sinh(k * Y)
    C = A * ch + B * Y * sh + E * sh + F * Y * ch
    Cy = (A * k * sh + B * (sh + k * Y * ch)
          + E * k * ch + F * (ch + k * Y * sh))
    Cyy = (A * k**2 * ch + B * (2 * k * ch + k**2 * Y * sh)
           + E * k**2 * sh + F * (2 * k * sh + k**2 * Y * ch))
    cos, sin = np.cos(k * x[:, None]), np.sin(k * x[:, None])
    return D * np.array([(Cyy * cos) @ w, -(k**2 * C * cos) @ w,
                         (k * Cy * sin) @ w])


def total(x, y, d, K=None, n=400):
    x, y = np.broadcast_arrays(np.atleast_1d(x).astype(float),
                               np.atleast_1d(y).astype(float))
    return bulk(x, y, d) + correction(x, y, d, K, n)


print(f"plate thickness {t:.1f} nm, depth below top face {delta0:.1f} nm, b {b:.3f} nm")
print(f"shear modulus {mu/1000:.1f} GPa, Poisson ratio {nu:.2f}, D {D:.2f} MPa nm")

# Residual tractions in real space, bulk part taken from its closed form
x_face = np.linspace(0, 3 * t, 301)


def residual(K, n):
    return max(np.abs(total(x_face, s * a, d0, K, n)[1:]).max() for s in (1, -1))


raw = max(np.abs(bulk(x_face, s * a, d0)[1:]).max() for s in (1, -1))
print(f"largest face traction of bulk field {raw:.2f} MPa (x from 0 to {3*t:.0f} nm)")
for kd in (5, 10, 20, 30):
    K = kd / delta0
    res, bound = residual(K, 400), D * (K + 1 / delta0) * np.exp(-kd)
    assert res <= bound * (1 + 1e-6) + 1e-8
    if kd <= 20:
        assert res > 0.99 * bound
    print(f"K*delta {kd:2d}: residual {res:.3e} MPa, tail bound {bound:.3e} MPa")
scan = []
for n in (20, 40, 80, 160):
    scan.append(residual(40 / delta0, n))
    print(f"K*delta 40, {n:3d} nodes: residual {scan[-1]:.3e} MPa")
assert scan[-1] < 1e-6 < scan[0]

# Equilibrium and compatibility of the correction by finite differences
step = 0.2
px = np.array([7, 7 + step, 7 - step, 7, 7])
py = np.array([4, 4, 4, 4 + step, 4 - step])
f = correction(px, py, d0)
dx = (f[:, 1] - f[:, 2]) / (2 * step)
dy = (f[:, 3] - f[:, 4]) / (2 * step)
assert abs(dx[0] + dy[2]) < 1e-3 * (abs(dx[0]) + abs(dy[2]))
assert abs(dx[2] + dy[1]) < 1e-3 * (abs(dx[2]) + abs(dy[1]))
trace = f[0] + f[1]
txx = (trace[1] + trace[2] - 2 * trace[0]) / step**2
tyy = (trace[3] + trace[4] - 2 * trace[0]) / step**2
assert abs(txx + tyy) < 1e-3 * (abs(txx) + abs(tyy))

# Force, moment and shear force on a cross-section
ys, wy = gauss(-a, a, 200)
x_cut = 12.0


def resultants(stress):
    return np.array([stress[0] @ wy, (stress[0] * ys) @ wy / a, stress[2] @ wy])


r_bulk = resultants(bulk(x_cut, ys, d0))
r_total = resultants(total(x_cut, ys, d0))
assert np.abs(r_total).max() < 1e-6 * D < np.abs(r_bulk).max()
print(f"section x = {x_cut:.0f} nm, bulk field: force {r_bulk[0]:.1f}, moment/a "
      f"{r_bulk[1]:.1f}, shear {r_bulk[2]:.1f} mN/m")
print(f"same section, plate field: largest of the three {np.abs(r_total).max():.1e} mN/m")

# End-to-end displacement from integrated strain, and the bend of the plate
xs, wx = gauss(0, 5 * t, 400)


def end_shift(y):
    sxx, syy, _ = total(xs, y, d0)
    return 2 * ((1 - nu) * sxx - nu * syy) @ wx / (2 * mu)


theta = 3 * b * (a**2 - d0**2) / (4 * a**3)
heights = np.array([20.0, 15.0, 0.0, -10.0])
shifts = np.array([end_shift(y) for y in heights])
predicted = -b / 2 * np.sign(heights - d0) - b * d0 / (2 * a) + theta * heights
assert np.allclose(shifts, predicted, atol=1e-6 * b)
theta_num = (shifts[0] - shifts[1]) / (heights[0] - heights[1])
print(f"bend angle: formula {1e3*theta:.4f} mrad, strain integral {1e3*theta_num:.4f} mrad"
      f" = {np.degrees(theta_num):.3f} deg")

# Exponential decay along the plate, extracted from four field samples
spacing = 0.2 * t
g = total(2 * t + spacing * np.arange(4), 0.0, d0)[0]
_, damp = np.linalg.solve([[g[1], -g[0]], [g[2], -g[1]]], [g[2], g[3]])
rate = -np.log(damp) / (2 * spacing) * t
root = mpmath.findroot(lambda z: mpmath.sin(z) + z, mpmath.mpc(4.2, 2.2))
assert abs(rate - float(root.real)) < 1e-2
print(f"decay rate times t: field {rate:.4f}, root {float(root.real):.4f}; "
      f"decay length {t/float(root.real):.2f} nm")


# Climb force against the derivative of the cut work
def work_difference(d1, d2):
    diff = correction(xs, d1, d1)[2] - correction(xs, d2, d2)[2]
    return b / 2 * diff @ wx           # W(d1) - W(d2), MPa nm^2


def climb_force(d):
    return -b * correction(0.0, d, d)[0, 0]


core = correction(0.0, d0, d0)
force = climb_force(d0)
h = 0.1
force_energy = -work_difference(d0 + h, d0 - h) / (2 * h)
assert abs(force / force_energy - 1) < 1e-3
assert abs(core[2, 0]) < 1e-9
one_face = D * b / (2 * delta0)
two_faces = D * b / 2 * (1 / (a - d0) - 1 / (a + d0))
print(f"correction stress xx at core {core[0,0]:.2f} MPa")
print(f"climb force (positive toward top face) {force:.3f} mN/m, "
      f"from energy {force_energy:.3f} mN/m")
print(f"one-face image force {one_face:.3f}, sum of two one-face forces {two_faces:.3f} mN/m")

# Energy landscape: minimum at mid-plane, maximum where the force changes sign
to_eV = 1e-21 / e_charge               # MPa nm^2 -> eV/nm
d_top = brentq(climb_force, 5.0, 20.0)
assert work_difference(d_top, d_top + 1) > 0 and work_difference(d_top, d_top - 1) > 0
assert work_difference(2.0, 0.0) > 0 and work_difference(-2.0, 0.0) > 0
here = work_difference(d0, 0.0) * to_eV
barrier = work_difference(d_top, 0.0) * to_eV
assert barrier > here > 0
print(f"zero-force depth (energy maximum) {a-d_top:.3f} nm = {(a-d_top)/t:.4f} t")
print(f"energy above mid-plane value: here {here:.4f} eV/nm, at maximum {barrier:.4f} eV/nm")

# One-face limit: coefficient of (depth/t)^2 from the plate's surface compliance
s, ws = gauss(0, 40, 200)
compliance = 2 * s * (np.sinh(s) * np.cosh(s) - s) / (np.sinh(s)**2 - s**2)
J = (compliance - 2 * s) @ ws
fractions, deviation = np.array([0.06, 0.03]), []
for frac in fractions:
    dep = frac * t
    s_core = correction(0.0, a - dep, a - dep, 20 / dep, 600)[0, 0]
    deviation.append(1 + 2 * dep * s_core / D)
    print(f"depth/t {frac:.2f}: force below one-face value by fraction {deviation[-1]:.5f}")
assert 3 < deviation[0] / deviation[1] < 5
scaled = np.array(deviation) / fractions**2
limit = 2 * scaled[1] - scaled[0]      # linear extrapolation to zero depth
assert abs(limit / (8 * J) - 1) < 0.03
print(f"coefficient of (depth/t)^2: extrapolated {limit:.2f}, 8J {8*J:.2f} (J {J:.4f})")

# Stress samples
for x in (0.0, 10.0, 20.0, 40.0):
    top, bot = total(x, a, d0)[0, 0], total(x, -a, d0)[0, 0]
    print(f"face stress xx at x = {x:.0f} nm: top {top:.2f} MPa, bottom {bot:.2f} MPa")
for x in (20.0, 50.0, 100.0):
    print(f"glide-plane stress xy at x = {x:.0f} nm: bulk {bulk(x, d0, d0)[2]:.2f} MPa, "
          f"plate {total(x, d0, d0)[2, 0]:.4f} MPa")


# Neglected anisotropy: separate solver with orthotropic modes exp(+-p k y)
def orthotropic(s11, s12, s22, s66, d):
    """Bulk factor (mu/(1-nu) if isotropic) and correction stress xx at the core."""
    p = np.sqrt(np.roots([s11, -(2 * s12 + s66), s22]).astype(complex))
    factor = 1 / (s11 * p.sum().real)
    k_nodes, k_weights = gauss(0, 16 / (a - abs(d)), 80)
    sign = np.array([1, 1, -1, -1])
    pp = np.concatenate([p, -p])
    integral = 0.0
    for k, w in zip(k_nodes, k_weights):
        def modes(y):
            return np.exp(pp * k * (y - sign * a))
        rows, rhs_value, rhs_slope = [], [], []
        for y in (a, -a):
            ex = np.exp(-p * k * abs(y - d))
            rhs_value.append(-np.sign(y - d) * (ex[0] - ex[1]) / (k * k * (p[1] - p[0])))
            rhs_slope.append(-(p[1] * ex[1] - p[0] * ex[0]) / (k * k * (p[1] - p[0])))
            rows.append(modes(y))
        matrix = np.array(rows + [pp * r for r in rows])
        coef = np.linalg.solve(matrix, np.array(rhs_value + rhs_slope))
        integral += w * (coef * (pp * k)**2 * modes(d)).sum().real
    return factor, factor * b / (2 * np.pi) * integral


iso = orthotropic((1 - nu) / (2 * mu), -nu / (2 * mu), (1 - nu) / (2 * mu),
                  1.0001 / mu, d0)     # slightly off isotropy: distinct roots
assert abs(iso[0] * (1 - nu) / mu - 1) < 5e-3
assert abs(iso[1] / core[0, 0] - 1) < 5e-3

C11, C12, C44 = 166e3, 64e3, 80e3      # MPa, rough cubic silicon
c11, c22, c12, c66 = (C11 + C12) / 2 + C44, C11, C12, C44   # x [110], y [001]
S = np.linalg.inv([[c11, c12], [c12, c22]])
compliances = (S[0, 0], S[0, 1], S[1, 1], 1 / c66)
factor, core_aniso = orthotropic(*compliances, d0)
d_top_aniso = brentq(lambda d: orthotropic(*compliances, d)[1], 5.0, 20.0, xtol=1e-6)

# Bulk factor again, from an angular integral over the stiffness tensor
T4 = np.zeros((2, 2, 2, 2))
T4[0, 0, 0, 0], T4[1, 1, 1, 1] = c11, c22
T4[0, 0, 1, 1] = T4[1, 1, 0, 0] = c12
for i, j in ((0, 1), (1, 0)):
    T4[i, j, 0, 1] = T4[i, j, 1, 0] = c66


def contract(u, v):
    return np.einsum('i,ijkl,l->jk', u, T4, v)


angular = np.zeros((2, 2))
angles = np.arange(200) * np.pi / 200
for th in angles:
    m, nn = np.array([np.cos(th), np.sin(th)]), np.array([-np.sin(th), np.cos(th)])
    angular += (contract(m, m) - contract(m, nn)
                @ np.linalg.inv(contract(nn, nn)) @ contract(nn, m)) / len(angles)
assert abs(angular[0, 0] / factor - 1) < 1e-6

print(f"cubic constants C11, C12, C44: {C11/1e3:.0f}, {C12/1e3:.0f}, {C44/1e3:.0f} GPa")
print(f"bulk factor: isotropic {mu/(1-nu)/1e3:.2f} GPa, anisotropic {factor/1e3:.2f} GPa")
print(f"core correction stress xx, anisotropic {core_aniso:.2f} MPa, change "
      f"{100*(core_aniso/core[0,0]-1):.1f} %")
print(f"zero-force depth, anisotropic {a-d_top_aniso:.3f} nm")
tau = 1000.0                           # mN/m, rough surface stress
print(f"surface stress {tau/1000:.1f} N/m: balancing membrane stress {2*tau/t:.1f} MPa")
r_core = D / (mu / 10)
print(f"radius where D/r = mu/10: {r_core:.2f} nm, {100*r_core/delta0:.1f} % of depth")
print("verified")
```

Output:

```
plate thickness 50.0 nm, depth below top face 15.0 nm, b 0.384 nm
shear modulus 68.0 GPa, Poisson ratio 0.22, D 5328.02 MPa nm
largest face traction of bulk field 355.20 MPa (x from 0 to 150 nm)
K*delta  5: residual 1.436e+01 MPa, tail bound 1.436e+01 MPa
K*delta 10: residual 1.774e-01 MPa, tail bound 1.774e-01 MPa
K*delta 20: residual 1.537e-05 MPa, tail bound 1.537e-05 MPa
K*delta 30: residual 1.031e-09 MPa, tail bound 1.030e-09 MPa
K*delta 40,  20 nodes: residual 2.560e+02 MPa
K*delta 40,  40 nodes: residual 1.609e+02 MPa
K*delta 40,  80 nodes: residual 3.263e+00 MPa
K*delta 40, 160 nodes: residual 5.855e-12 MPa
section x = 12 nm, bulk field: force 5011.4, moment/a -6619.3, shear 4233.6 mN/m
same section, plate field: largest of the three 7.2e-09 mN/m
bend angle: formula 9.6768 mrad, strain integral 9.6768 mrad = 0.554 deg
decay rate times t: field 4.2124, root 4.2124; decay length 11.87 nm
correction stress xx at core 37.87 MPa
climb force (positive toward top face) -14.541 mN/m, from energy -14.539 mN/m
one-face image force 68.199, sum of two one-face forces 38.971 mN/m
zero-force depth (energy maximum) 11.674 nm = 0.2335 t
energy above mid-plane value: here 0.7067 eV/nm, at maximum 0.8878 eV/nm
depth/t 0.06: force below one-face value by fraction 0.13327
depth/t 0.03: force below one-face value by fraction 0.03733
coefficient of (depth/t)^2: extrapolated 45.93, 8J 46.43 (J 5.8035)
face stress xx at x = 0 nm: top 504.04 MPa, bottom -561.67 MPa
face stress xx at x = 10 nm: top -122.45 MPa, bottom -451.06 MPa
face stress xx at x = 20 nm: top -228.22 MPa, bottom -246.42 MPa
face stress xx at x = 40 nm: top -31.04 MPa, bottom -29.74 MPa
glide-plane stress xy at x = 20 nm: bulk 266.40 MPa, plate 133.9177 MPa
glide-plane stress xy at x = 50 nm: bulk 106.56 MPa, plate 10.2099 MPa
glide-plane stress xy at x = 100 nm: bulk 53.28 MPa, plate -0.1559 MPa
cubic constants C11, C12, C44: 166, 64, 80 GPa
bulk factor: isotropic 87.18 GPa, anisotropic 90.71 GPa
core correction stress xx, anisotropic 34.86 MPa, change -7.9 %
zero-force depth, anisotropic 12.017 nm
surface stress 1.0 N/m: balancing membrane stress 40.0 MPa
radius where D/r = mu/10: 0.78 nm, 5.2 % of depth
verified
```
